# When to rebuild a neighbour list: the two-largest-displacements test: verification in Python

```python
"""Neighbour-list rebuild test for a cascade simulation.

Result under test: a list holding all pairs closer than cutoff + skin contains
every pair closer than cutoff as long as the SUM OF THE TWO LARGEST atomic
displacements since construction is below skin (fixed periodic box).
Symbols: x positions, box = box edge, cutoff = interaction range,
skin = extra list radius. Units: nm, fs, eV; mass in eV fs^2/nm^2.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.spatial import cKDTree

rng = np.random.default_rng(12)
cutoff, skin = 0.50, 0.10
guard = 1e-12            # nm, allowance for floating-point rounding


def image(d, box):
    """Minimum-image vector in a cubic periodic box."""
    return d - box * np.rint(d / box)


def two_largest_sum(x, reference, box):
    d2 = (image(x - reference, box) ** 2).sum(axis=1)
    return np.sqrt(np.partition(d2, len(d2) - 2)[-2:]).sum()


def twice_largest(x, reference, box):
    d2 = (image(x - reference, box) ** 2).sum(axis=1)
    return 2 * np.sqrt(d2.max())


def must_rebuild(x, reference, box, width):
    return two_largest_sum(x, reference, box) >= width - guard


def build_list(x, box, radius):
    i, j = np.triu_indices(len(x), 1)
    near = (image(x[i] - x[j], box) ** 2).sum(axis=1) <= radius ** 2
    return i[near], j[near]


# ---- Random configurations, closest unlisted pair driven head-on ----
def head_on_trials(fraction, trials=100, n=200, box=2.0):
    """Two largest displacements add up to fraction * skin."""
    i, j = np.triu_indices(n, 1)
    missed, flagged, closest = 0, 0, np.inf
    for _ in range(trials):
        x = rng.random((n, 3)) * box
        before = np.linalg.norm(image(x[i] - x[j], box), axis=1)
        unlisted = before > cutoff + skin
        k = np.argmin(np.where(unlisted, before, np.inf))
        a, b = i[k], j[k]
        toward = image(x[b] - x[a], box) / before[k]
        large = rng.uniform(0.5, 1.0) * fraction * skin
        small = fraction * skin - large
        move = rng.normal(size=(n, 3))
        move *= (small * rng.random(n) / np.linalg.norm(move, axis=1))[:, None]
        move[a], move[b] = large * toward, -small * toward
        y = np.mod(x + move, box)
        length = np.linalg.norm(move, axis=1)
        assert np.isclose(two_largest_sum(y, x, box),
                          (length[i] + length[j]).max(), rtol=1e-9)
        after = np.linalg.norm(image(y[i] - y[j], box), axis=1)[unlisted]
        missed += bool((after < cutoff).any())
        flagged += bool(must_rebuild(y, x, box, skin))
        closest = min(closest, after.min())
    return missed, flagged, closest


trials = 100
low_missed, low_flagged, low_closest = head_on_trials(0.999, trials)
high_missed, high_flagged, high_closest = head_on_trials(1.02, trials)
assert low_missed == 0 and low_flagged == 0 and low_closest > cutoff
assert high_missed == trials and high_flagged == trials

# ---- Two atoms that defeat two weaker rules ----
pair_box = 2.0
start = np.array([[0.5, 1, 1], [0.5 + cutoff + skin + 1e-6, 1, 1]])
end = start + np.array([[0.6 * skin, 0, 0], [-0.6 * skin, 0, 0]])
moved = np.linalg.norm(end - start, axis=1)
pair_distance = np.linalg.norm(end[1] - end[0])
assert len(build_list(start, pair_box, cutoff + skin)[0]) == 0
assert pair_distance < cutoff
assert moved.max() < skin and np.sqrt((moved ** 2).sum()) < skin
assert must_rebuild(end, start, pair_box, skin)


def rebuild_steps(path, box, width, measure):
    reference, steps = path[0], []
    for step, x in enumerate(path[1:], start=1):
        if measure(x, reference, box) >= width - guard:
            reference = x
            steps.append(step)
    return steps


# ---- Motion for which the sum rule rebuilds more often in total ----
swing_path = [np.zeros((3, 3)), np.zeros((3, 3))]
swing_path[1][2, 0] = 0.65 * skin
for swing in range(6):
    x = swing_path[1].copy()
    x[:2, 0] = 0.4 * skin * (-1) ** swing
    swing_path.append(x)
swing_sum = len(rebuild_steps(swing_path, 2.0, skin, two_largest_sum))
swing_max = len(rebuild_steps(swing_path, 2.0, skin, twice_largest))
assert swing_sum > swing_max

# ---- Copper pair model (rough parameters) ----
Z, lattice, cells = 29, 0.3615, 6
mass = 63.546 * const.atomic_mass * 1e12 / const.e
e2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9     # eV nm
bohr = const.physical_constants["Bohr radius"][0] * 1e9
depth, decay = 0.34, 13.6                               # eV, 1/nm
blend_in, blend_out = 0.12, 0.20                        # nm
screen = 0.8854 * bohr / (2 * Z ** 0.23)
weights = np.array([0.18175, 0.50986, 0.28022, 0.02817])
rates = np.array([3.19980, 0.94229, 0.40290, 0.20162]) / screen


def morse(r, r0):
    q = np.exp(-decay * (r - r0))
    return depth * (q * q - 2 * q), 2 * depth * decay * (q - q * q)


def shifted_morse(r, r0):
    v, dv = morse(r, r0)
    v_end, dv_end = morse(cutoff, r0)
    return v - v_end - (r - cutoff) * dv_end, dv - dv_end


shell_r = lattice * np.sqrt([0.5, 1.0, 1.5])
shell_n = np.array([12, 6, 24])
r_zero = brentq(lambda r0: (shell_n * shell_r
                            * shifted_morse(shell_r, r0)[1]).sum(), 0.2556, 0.30)


def pair_energy(r):
    """Energy and derivative for r < cutoff."""
    v, dv = shifted_morse(r, r_zero)
    core = np.flatnonzero(r < blend_out)
    if len(core):
        rc = r[core]
        terms = weights * np.exp(-np.outer(rc, rates))
        zbl = Z * Z * e2 / rc * terms.sum(axis=1)
        dzbl = -zbl / rc - Z * Z * e2 / rc * (terms * rates).sum(axis=1)
        width = blend_out - blend_in
        t = np.clip((rc - blend_in) / width, 0, 1)
        f = 1 - t ** 3 * (10 - 15 * t + 6 * t * t)
        df = -30 * t ** 2 * (1 - t) ** 2 / width
        dv[core] = f * dzbl + (1 - f) * dv[core] + df * (zbl - v[core])
        v[core] = f * zbl + (1 - f) * v[core]
    return v, dv


probe, h = np.linspace(0.06, 0.49, 87), 1e-6
slope = (pair_energy(probe + h)[0] - pair_energy(probe - h)[0]) / (2 * h)
assert np.allclose(slope, pair_energy(probe)[1], rtol=1e-4, atol=1e-4)


def forces(x, i, j, box):
    d = image(x[i] - x[j], box)
    r2 = (d * d).sum(axis=1)
    near = np.flatnonzero(r2 < cutoff ** 2)
    i, j, d, r = i[near], j[near], d[near], np.sqrt(r2[near])
    v, dv = pair_energy(r)
    g = -(dv / r)[:, None] * d
    n = len(x)
    f = np.stack([np.bincount(i, g[:, c], n) - np.bincount(j, g[:, c], n)
                  for c in range(3)], axis=1)
    return f, v.sum(), r.min()


def interacting_pairs(x, box):
    """Independent search by a periodic tree, without the neighbour list."""
    w = np.mod(x, box)
    w[w >= box] = 0.0
    return cKDTree(w, boxsize=box).query_pairs(cutoff, output_type="ndarray")


# ---- Cascade run ----
basis = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
corner = np.array(list(np.ndindex(cells, cells, cells)))
x = ((corner[:, None, :] + basis).reshape(-1, 3)) * lattice
n, box = len(x), cells * lattice
assert cutoff + skin < box / 2
recoil, dt, steps = 150.0, 0.2, 750
speed = np.sqrt(2 * recoil / mass)
velocity = np.zeros_like(x)
velocity[0] = speed * np.array([1, 3, 5]) / np.sqrt(35)


def membership(i, j):
    table = np.zeros((n, n), bool)
    table[i, j] = True
    return table


li, lj = build_list(x, box, cutoff + skin)
listed = membership(li, lj)
first_listed = listed
first_list_size, first_interacting = len(li), len(interacting_pairs(x, box))
reference = x.copy()
f, potential, nearest = forces(x, li, lj, box)
energy_start = potential + 0.5 * mass * (velocity ** 2).sum()
path, rebuilds, missed, stale_missed, checked = [x.copy()], 0, 0, 0, 0
density = 4 / lattice ** 3
bohr_speed = const.fine_structure * const.c * 1e-6      # nm/fs
friction = (8 * np.pi * e2 * bohr * Z ** (1 / 6) * Z ** 2
            / (2 * Z ** (2 / 3)) ** 1.5 * density / bohr_speed)
electronic_loss = 0.0
for step in range(steps):
    velocity += 0.5 * dt * f / mass
    x = x + dt * velocity
    if must_rebuild(x, reference, box, skin):
        li, lj = build_list(x, box, cutoff + skin)
        listed, reference = membership(li, lj), x.copy()
        rebuilds += 1
    f, potential, r_min = forces(x, li, lj, box)
    nearest = min(nearest, r_min)
    velocity += 0.5 * dt * f / mass
    pairs = interacting_pairs(x, box)
    checked += len(pairs)
    missed += np.count_nonzero(~listed[pairs[:, 0], pairs[:, 1]])
    stale_missed += np.count_nonzero(~first_listed[pairs[:, 0], pairs[:, 1]])
    v2 = (velocity ** 2).sum(axis=1)
    electronic_loss += friction * v2[0.5 * mass * v2 > 10.0].sum() * dt
    path.append(x.copy())

energy_error = potential + 0.5 * mass * (velocity ** 2).sum() - energy_start
full_force = forces(x, pairs[:, 0], pairs[:, 1], box)[0]
force_error = np.abs(full_force - f).max()
assert missed == 0
assert stale_missed > 0
assert force_error < 1e-8
assert abs(energy_error) < 0.005 * recoil

# ---- List lifetimes and rebuild counts on the same trajectory ----
sum_steps = rebuild_steps(path, box, skin, two_largest_sum)
max_steps = rebuild_steps(path, box, skin, twice_largest)
life_sum, life_max = sum_steps[0] * dt, max_steps[0] * dt
assert abs(life_sum / (skin / speed) - 1) < 0.15
assert abs(life_max / (skin / (2 * speed)) - 1) < 0.15
assert len(sum_steps) < len(max_steps)
recoil_travel = max(np.linalg.norm(p[0] - path[0][0]) for p in path)
kB = const.k / const.e
thermal_speed = np.sqrt(3 * kB * 300 / mass)

print(f"cutoff {cutoff:.2f} nm, skin {skin:.2f} nm, list radius {cutoff+skin:.2f} nm")
print(f"head-on trials per case: {trials}")
print(f"sum = 0.999 skin: trials with a missed pair {low_missed}, flagged {low_flagged}")
print(f"  closest unlisted distance {low_closest:.5f} nm")
print(f"sum = 1.02 skin: trials with a missed pair {high_missed}, flagged {high_flagged}")
print(f"  closest unlisted distance {high_closest:.5f} nm")
print(f"two-atom case: each moved {moved[0]:.3f} nm, final distance {pair_distance:.4f} nm")
print(f"  root of summed squares {np.sqrt((moved**2).sum()):.4f} nm, sum {moved.sum():.3f} nm")
print(f"swinging atoms: rebuilds by sum rule {swing_sum}, by twice-largest rule {swing_max}")
print(f"copper: lattice constant {lattice:.4f} nm, atoms {n}, box edge {box:.3f} nm")
print(f"Morse depth {depth:.2f} eV, decay {decay:.1f} 1/nm, solved length {r_zero:.4f} nm")
print(f"blend from {blend_in:.2f} to {blend_out:.2f} nm")
print(f"recoil energy {recoil:.0f} eV, initial speed {speed:.5f} nm/fs")
print(f"time step {dt:.1f} fs, steps {steps}, duration {steps*dt:.0f} fs")
print(f"initial listed pairs {first_list_size}, interacting pairs {first_interacting}")
print(f"pair checks by tree {checked}, missed by maintained list {missed}")
print(f"missed by never-rebuilt list {stale_missed} (summed over steps)")
print(f"rebuilds in run {rebuilds}")
print(f"largest final force difference {force_error:.1e} eV/nm")
print(f"final energy error {energy_error:.4f} eV")
print(f"closest approach {nearest:.4f} nm, largest recoil travel {recoil_travel:.3f} nm")
print(f"first life, sum rule: {life_sum:.1f} fs; estimate {skin/speed:.2f} fs")
print(f"first life, twice-largest: {life_max:.1f} fs; estimate {skin/(2*speed):.2f} fs")
for width in (0.05, 0.10, 0.15, 0.20):
    a = len(rebuild_steps(path, box, width, two_largest_sum))
    b = len(rebuild_steps(path, box, width, twice_largest))
    print(f"skin {width:.2f} nm: rebuilds by sum {a}, by twice-largest {b}")
print(f"neglected electronic loss, atoms above 10 eV: {electronic_loss:.1f} eV")
print(f"neglected thermal rms speed at 300 K: {thermal_speed:.6f} nm/fs")
print(f"  ratio to initial recoil speed {thermal_speed/speed:.4f}")
print(f"equipartition temperature rise of closed box {recoil/(3*n*kB):.0f} K")
print("all good")
```

Printed output:

```
cutoff 0.50 nm, skin 0.10 nm, list radius 0.60 nm
head-on trials per case: 100
sum = 0.999 skin: trials with a missed pair 0, flagged 0
  closest unlisted distance 0.50010 nm
sum = 1.02 skin: trials with a missed pair 100, flagged 100
  closest unlisted distance 0.49800 nm
two-atom case: each moved 0.060 nm, final distance 0.4800 nm
  root of summed squares 0.0849 nm, sum 0.120 nm
swinging atoms: rebuilds by sum rule 6, by twice-largest rule 1
copper: lattice constant 0.3615 nm, atoms 864, box edge 2.169 nm
Morse depth 0.34 eV, decay 13.6 1/nm, solved length 0.2683 nm
blend from 0.12 to 0.20 nm
recoil energy 150 eV, initial speed 0.02134 nm/fs
time step 0.2 fs, steps 750, duration 150 fs
initial listed pairs 33696, interacting pairs 18144
pair checks by tree 13738591, missed by maintained list 0
missed by never-rebuilt list 19661 (summed over steps)
rebuilds in run 17
largest final force difference 5.7e-14 eV/nm
final energy error 0.0002 eV
closest approach 0.1264 nm, largest recoil travel 0.405 nm
first life, sum rule: 4.8 fs; estimate 4.69 fs
first life, twice-largest: 2.4 fs; estimate 2.34 fs
skin 0.05 nm: rebuilds by sum 36, by twice-largest 41
skin 0.10 nm: rebuilds by sum 17, by twice-largest 20
skin 0.15 nm: rebuilds by sum 11, by twice-largest 12
skin 0.20 nm: rebuilds by sum 7, by twice-largest 8
neglected electronic loss, atoms above 10 eV: 20.2 eV
neglected thermal rms speed at 300 K: 0.000343 nm/fs
  ratio to initial recoil speed 0.0161
equipartition temperature rise of closed box 672 K
all good
```
